# SET time of a filament gap closing under field-driven hopping: test program

```python
"""
Result under test: a filament gap g obeying dg/dt = -v*exp(b/g), g(0) = g0,
closes completely in the time
    t_SET = [g0*exp(-x) - b*E1(x)]/v = (g0/v)*E2(x),   x = b/g0,
and for large x   t_SET -> g0**2/(b*v) * exp(-x) * (1 - 2/x + 6/x**2 - ...).
Symbols: v zero-field speed (nm/s), b field length (nm), g0 initial gap (nm),
E1, E2 exponential integrals. Hopping model: v = a*f*exp(-Ea/kT) and
b = gamma*q*a*V/(2kT), with hop length a, attempt frequency f, barrier Ea.
"""
import math
import numpy as np
from scipy import constants
from scipy.integrate import quad, solve_ivp
from scipy.optimize import brentq
from scipy.special import exp1, expn

K_EV = constants.k / constants.e          # Boltzmann constant in eV/K


def scaled_integral(x):
    """exp(x) * (1/g0) * integral of exp(-b/g) over the gap, by quadrature."""
    return quad(lambda y: math.exp(x * (1.0 - 1.0 / y)), 0.0, 1.0,
                epsabs=1e-14, epsrel=1e-12, limit=400)[0]


# ---- closed form and bounds against direct quadrature
worst_closed = 0.0
for x in (0.1, 1.0, 3.0, 10.0, 40.0):
    direct = scaled_integral(x)
    e1_form = 1.0 - x * math.exp(x) * exp1(x)
    e2_form = math.exp(x) * expn(2, x)
    worst_closed = max(worst_closed, abs(e1_form / direct - 1),
                       abs(e2_form / direct - 1))
    assert 1 / (x + 2) < direct < 1 / (x + 1)
assert worst_closed < 1e-9

# ---- asymptotic series: remainder has the sign of the first omitted term
# and is smaller than it
for x in (5.0, 10.0, 30.0):
    direct = scaled_integral(x)
    partial = 0.0
    for n in range(6):
        partial += (-1)**n * math.factorial(n + 1) / x**(n + 1)
        omitted = (-1)**(n + 1) * math.factorial(n + 2) / x**(n + 2)
        assert 0 < (direct - partial) / omitted < 1


# ---- large x: half of the SET time passes while the gap shrinks by g0*ln(2)/x
def half_time_gap(x):
    """Gap (in units of g0) at which half of the SET time has passed."""
    return brentq(lambda y: y * expn(2, x / y) / expn(2, x) - 0.5,
                  0.3, 1.0, xtol=1e-14)


half_errors = [abs(x * (1 - half_time_gap(x)) - math.log(2))
               for x in (100.0, 400.0)]
assert half_errors[1] < 0.01
assert 3.5 < half_errors[0] / half_errors[1] < 4.5   # error falls as 1/x

# ---- worked example: illustrative values, not those of a nonvolatile cell
# (with them the gap closes within a few seconds even at 0.1 V)
gap0 = 2.0            # nm
voltage = 1.0         # V
temperature = 300.0   # K
hop = 0.25            # nm
barrier = 0.8         # eV
attempt = 1e13        # 1/s
gamma = 4.0           # ionic charge and local-field factor together
series_ohm = 5e3      # ohm
gap_ohm = 1e6         # ohm, resistance of the initial gap
decay = 0.25          # nm, e-fold length of the gap resistance
thermal_res = 5e5     # K/W
hot = 358.0           # K
breakdown = 5.0       # MV/cm, rough strength of a thicker film


def speed_and_length(volt, temp):
    kt = K_EV * temp
    return (hop * attempt * math.exp(-barrier / kt),
            gamma * hop * volt / (2 * kt))


def set_time(volt, temp):
    speed, length = speed_and_length(volt, temp)
    return gap0 / speed * expn(2, length / gap0)


v, b = speed_and_length(voltage, temperature)
x0 = b / gap0
t_exact = set_time(voltage, temperature)
t_lead = gap0**2 / (b * v) * math.exp(-x0)
t_two = t_lead * (1 - 2 / x0)
t_three = t_lead * (1 - 2 / x0 + 6 / x0**2)
t_compact = gap0 / v * math.exp(-x0) / (x0 + 2)
assert 1 / x0 < t_lead / t_exact - 1 < 2 / x0

# ---- trajectory: integrate the differential equation in scaled time
y_stop = 0.5


def rate(s, y):
    # the floor only protects rejected trial stages from overflow
    return [-math.exp(x0 * (1 / max(y[0], 0.05) - 1))]


def reached(s, y):
    return y[0] - y_stop


reached.terminal = True
path = solve_ivp(rate, (0, 1), [1.0], method="DOP853", events=reached,
                 rtol=1e-10, atol=1e-12)
s_ode = path.t_events[0][0]
s_law = math.exp(x0) * (expn(2, x0) - y_stop * expn(2, x0 / y_stop))
ode_error = abs(s_ode / s_law - 1)
assert ode_error < 1e-7

# ---- voltage slope of ln(t_SET): finite difference of the quadrature
dv = 1e-3


def log_time(volt):
    x = x0 * volt / voltage
    return math.log(scaled_integral(x)) - x


slope_fd = (log_time(voltage + dv) - log_time(voltage - dv)) / (2 * dv)
slope = -x0 / voltage * exp1(x0) / expn(2, x0)
assert abs(slope_fd / slope - 1) < 1e-5
slope_lead = -x0 / voltage * (1 + 1 / x0)


# ---- neglected effects: series resistor, Joule heating, vanishing barrier
def loaded_time(r_series, r_thermal, cells=40000):
    g = (np.arange(cells) + 0.5) * gap0 / cells
    r_gap = gap_ohm * np.exp((g - gap0) / decay)
    v_gap = voltage * r_gap / (r_gap + r_series)
    temp = temperature + r_thermal * v_gap**2 / r_gap
    height = np.maximum(barrier - gamma * hop * v_gap / (2 * g), 0.0)
    pace = hop * attempt * np.exp(-height / (K_EV * temp))
    return np.sum(1 / pace) * gap0 / cells


assert abs(loaded_time(0, 0) / t_exact - 1) < 1e-6
t_series = loaded_time(series_ohm, 0)
t_heat = loaded_time(0, thermal_res)
t_both = loaded_time(series_ohm, thermal_res)
assert abs(loaded_time(series_ohm, thermal_res, 20000) / t_both - 1) < 1e-6
assert t_heat < t_exact < t_series
heat_start = thermal_res * voltage**2 / gap_ohm

gap_nobarrier = gamma * hop * voltage / (2 * barrier)
share_nobarrier = gap_nobarrier / (hop * attempt) / t_exact

# reverse hops: speed v*(exp(b/g) - exp(-b/g)) instead of v*exp(b/g)
extra = quad(lambda g: math.exp(-3 * b / g + 3 * x0)
             / (1 - math.exp(-2 * b / g)), 0, gap0)[0]
share_reverse = extra * math.exp(-3 * x0) / v / t_exact


# ---- discrete hops of one ion path with exponential waiting times
# each rate is taken at the gap before the hop, which sets the ratio to the
# continuous law: with the gap at mid-hop it would be 0.93 in the example
def hop_waits(step):
    count = round(gap0 / step)
    gaps = step * np.arange(1, count + 1)
    return step / v * np.exp(-b / gaps)


assert abs(hop_waits(hop / 1000).sum() / t_exact - 1) < 2e-3
waits = hop_waits(hop)
t_hops = waits.sum()
spread = math.sqrt((waits**2).sum()) / t_hops
rng = np.random.default_rng(1)
samples = (rng.exponential(size=(100000, len(waits))) * waits).sum(axis=1)
assert abs(samples.mean() / t_hops - 1) < 0.02
assert abs(samples.std() / samples.mean() / spread - 1) < 0.03

# ---- output
us = 1e6
print(f"initial gap g0 = {gap0:.2f} nm, voltage = {voltage:.2f} V")
print(f"temperature = {temperature:.0f} K, kT = {K_EV*temperature:.5f} eV")
print(f"hop length = {hop:.2f} nm, barrier = {barrier:.2f} eV")
print(f"attempt frequency = {attempt:.1e} Hz, gamma = {gamma:.1f}")
print(f"zero-field speed v = {v:.4e} nm/s")
print(f"field length b = {b:.3f} nm")
print(f"x = b/g0 = {x0:.4f}")
print(f"E1(x) = {exp1(x0):.5e}, E2(x) = {expn(2, x0):.5e}")
print(f"zero-field closing time g0/v = {gap0/v:.3f} s")
print(f"exact SET time = {t_exact*us:.3f} us = {t_exact:.4e} s")
for name, value in (("leading term", t_lead), ("two terms", t_two),
                    ("three terms", t_three), ("compact 1/(x+2)", t_compact)):
    print(f"{name}: {value*us:.3f} us, error {100*(value/t_exact-1):+.2f} %")
print(f"bounds on leading error: {100/x0:.2f} % to {200/x0:.2f} %")
y_half = half_time_gap(x0)
print(f"gap at half the SET time = {gap0*y_half:.4f} nm")
print(f"shrinkage by then = {gap0*(1-y_half):.4f} nm")
print(f"estimate g0*ln2/x = {gap0*math.log(2)/x0:.4f} nm")
left = y_stop * expn(2, x0 / y_stop) / expn(2, x0)
print(f"share of time left at g0/2 = {left:.3e}")
print(f"slope d ln t/dV = {slope:.3f} 1/V, large-x form {slope_lead:.3f} 1/V")
print(f"voltage per decade of time = {1000*math.log(10)/-slope:.1f} mV")
for volt in (0.5, 1.0, 1.5, 2.0):
    speed, length = speed_and_length(volt, temperature)
    xx = length / gap0
    tt = set_time(volt, temperature)
    lead = gap0 / speed * math.exp(-xx) / xx
    print(f"V = {volt:.1f} V: x = {xx:.3f}, exact {tt*us:.4g} us, "
          f"leading {lead*us:.4g} us")
print("Neglected effects at the example's numbers:")
print(f"reverse hops: relative change {share_reverse:.2e}")
print(f"barrier vanishes at gap {gap_nobarrier:.3f} nm")
print(f"time share below that gap, at capped speed: {share_nobarrier:.2e}")
print(f"series resistor = {series_ohm:.0f} ohm, gap = {gap_ohm:.1e} ohm")
print(f"resistance decay length = {decay:.2f} nm")
print(f"thermal resistance = {thermal_res:.1e} K/W")
print(f"initial self-heating = {heat_start:.2f} K")
print(f"SET time, series resistor only = {t_series*us:.2f} us")
print(f"SET time, heating only = {t_heat*us:.2f} us")
print(f"SET time, both = {t_both*us:.2f} us")
print(f"SET time at {hot:.0f} K = {set_time(voltage, hot)*us:.3f} us")
print(f"number of hops across the gap = {len(waits)}")
print(f"mean SET time with discrete hops = {t_hops*us:.2f} us")
print(f"ratio to continuous law (rate at gap before hop) = {t_hops/t_exact:.3f}")
print(f"relative spread of a single-path SET time = {spread:.3f}")
print(f"initial field = {10*voltage/gap0:.2f} MV/cm")
print(f"rough breakdown strength = {breakdown:.1f} MV/cm")
print(f"largest closed-form error = {worst_closed:.1e}")
print(f"trajectory error = {ode_error:.1e}")
print("PASS")
```

Output:

```
initial gap g0 = 2.00 nm, voltage = 1.00 V
temperature = 300 K, kT = 0.02585 eV
hop length = 0.25 nm, barrier = 0.80 eV
attempt frequency = 1.0e+13 Hz, gamma = 4.0
zero-field speed v = 9.0893e-02 nm/s
field length b = 19.341 nm
x = b/g0 = 9.6704
E1(x) = 5.96075e-06, E2(x) = 5.47953e-06
zero-field closing time g0/v = 22.004 s
exact SET time = 120.571 us = 1.2057e-04 s
leading term: 143.627 us, error +19.12 %
two terms: 113.923 us, error -5.51 %
three terms: 123.138 us, error +2.13 %
compact 1/(x+2): 119.014 us, error -1.29 %
bounds on leading error: 10.34 % to 20.68 %
gap at half the SET time = 1.8860 nm
shrinkage by then = 0.1140 nm
estimate g0*ln2/x = 0.1434 nm
share of time left at g0/2 = 1.711e-05
slope d ln t/dV = -10.520 1/V, large-x form -10.670 1/V
voltage per decade of time = 218.9 mV
V = 0.5 V: x = 4.835, exact 2.652e+04 us, leading 3.616e+04 us
V = 1.0 V: x = 9.670, exact 120.6 us, leading 143.6 us
V = 1.5 V: x = 14.506, exact 0.673 us, leading 0.7607 us
V = 2.0 V: x = 19.341, exact 0.004125 us, leading 0.004533 us
Neglected effects at the example's numbers:
reverse hops: relative change 1.48e-09
barrier vanishes at gap 0.625 nm
time share below that gap, at capped speed: 2.07e-09
series resistor = 5000 ohm, gap = 1.0e+06 ohm
resistance decay length = 0.25 nm
thermal resistance = 5.0e+05 K/W
initial self-heating = 0.50 K
SET time, series resistor only = 162.20 us
SET time, heating only = 112.38 us
SET time, both = 136.65 us
SET time at 358 K = 4.454 us
number of hops across the gap = 8
mean SET time with discrete hops = 224.68 us
ratio to continuous law (rate at gap before hop) = 1.863
relative spread of a single-path SET time = 0.797
initial field = 5.00 MV/cm
rough breakdown strength = 5.0 MV/cm
largest closed-form error = 7.3e-15
trajectory error = 6.1e-13
PASS
```
